**Quantum beats in V and Λ atoms: flux formula against a simulated field**

The program examines the photon flux $G=\sum_l|\sum_u\boldsymbol\epsilon^*\cdot\mathbf D_{lu}c_u(\tau)|^2$ behind a polarizer $\boldsymbol\epsilon$. Here $u$ and $l$ label upper and lower levels, $\mathbf D_{lu}$ is the dipole direction times the square root of the partial decay rate, $c_u$ is an upper-level amplitude and $\tau$ is the retarded time. It propagates the atom together with 800 discrete field modes per polarization, with a separate set of mode amplitudes for each lower level, and builds the detected field from the mode amplitudes. It asserts that the simulated fluxes of the V atom, the Λ atom, the Λ mean field and the Λ records sorted by atomic readout follow their formulas within 1 % of each formula's largest value in the time window; the largest deviation found is 0.17 %. Behind the same polarizer the visibility is 1.000 for V and 0.000 for Λ, while the squared mean field of Λ has visibility 1.000. For a V atom with upper populations 0.5 and 0.2 the sampled visibility is 0.901 and the formula gives 0.904. For free-space V emission without a polarizer, the program also asserts the visibility law $\sin^2\theta/(1+\cos^2\theta)$ at three angles from the $z$ axis and the absence of a beat in the flux summed over all directions.

## Program and output

```python
"""
Quantum beats in V and Lambda three-level atoms.

Result under test: the photon flux behind a polarizer is
    G = sum over lower levels | sum over upper levels (pol . D) c_upper |^2 .
In the flux of a single atom, two upper levels with a common lower level (V)
can beat at their splitting; one upper level with two lower levels (Lambda)
cannot.

Symbols: gamma = decay rate of an upper level, split = angular frequency
splitting of the pair, D[lower, upper, xy] = dipole direction times the square
root of the partial decay rate, tau = retarded time at the detector.
Times are in ns and angular frequencies in rad/ns; hbar is divided out.
The dynamics is computed by propagating the atom with many discrete modes of a
one-way field, without using the decay law or the flux formula.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import expm_multiply
from scipy import constants as const

lifetime = 10.0
gamma = 1.0 / lifetime
beat_ghz = 0.2
split = 2 * np.pi * beat_ghz
delay = 5.0                      # light travel time from atom to detector
times = np.linspace(0.0, 25.0, 101)
tau = times - delay

# Discrete field modes, frequencies measured from the optical line centre.
half_band = 80.0
n_modes = 800
spacing = 2 * half_band / n_modes
omega = -half_band + spacing * (np.arange(n_modes) + 0.5)
assert 2 * np.pi / spacing > times[-1]       # no revival inside the run
# Detector response: flat over the lines, smooth fall at the band edges.
x = np.abs(omega) / half_band
response = np.where(x < 0.5, 1.0, np.cos(np.pi * (x - 0.5)) ** 2)


def propagate(upper_energy, lower_energy, D, upper_amp):
    """Return upper amplitudes and field amplitudes F[time, lower, xy]."""
    n_low, n_up, _ = D.shape
    size = n_up + 2 * n_low * n_modes
    H = sp.lil_matrix((size, size), dtype=complex)
    blocks = [np.array(upper_energy, dtype=float)]
    for energy in lower_energy:
        blocks += [energy + omega, energy + omega]
    H.setdiag(np.concatenate(blocks))
    g = np.sqrt(spacing / (2 * np.pi))
    for low in range(n_low):
        for up in range(n_up):
            for pol in range(2):
                i = n_up + (2 * low + pol) * n_modes
                value = g * D[low, up, pol]
                H[i:i + n_modes, up] = np.full((n_modes, 1), value)
                H[up, i:i + n_modes] = np.full((1, n_modes), np.conj(value))
    start = np.zeros(size, dtype=complex)
    start[:n_up] = upper_amp
    psi = expm_multiply(-1j * H.tocsc(), start, start=times[0],
                        stop=times[-1], num=len(times), endpoint=True)
    modes = psi[:, n_up:].reshape(len(times), n_low, 2, n_modes)
    field = g * (modes @ (response * np.exp(1j * omega * delay)))
    return psi[:, :n_up], field


window = (tau >= 1.0) & (tau <= 20.0)
decay = np.exp(-gamma * tau)


def visibility(flux):
    """Contrast after the exponential decay has been divided out."""
    y = flux[window] / decay[window]
    return (y.max() - y.min()) / (y.max() + y.min())


def worst(flux, formula):
    """Largest deviation relative to the largest value of the formula."""
    return np.max(np.abs(flux - formula)[window]) / np.max(formula[window])


circ_plus = np.array([1, 1j]) / np.sqrt(2)
circ_minus = np.array([1, -1j]) / np.sqrt(2)
pair = np.array([split / 2, -split / 2])
p = 1.0 / 3.0                    # population of each of the three levels
amp = np.sqrt(p)
tol = 0.01                       # finite bandwidth of the mode set

# ---- V atom: two upper levels, one lower level ----
D_V = np.sqrt(gamma) * np.array([[circ_plus, circ_minus]])
up_V, F_V = propagate(pair, [0.0], D_V, [amp, amp])
V_x = np.abs(F_V[:, 0, 0]) ** 2
V_all = np.sum(np.abs(F_V) ** 2, axis=(1, 2))
err_V = worst(V_x, gamma * p * decay * (1 + np.cos(split * tau)))
err_V_all = worst(V_all, 2 * gamma * p * decay)
err_pop = np.max(np.abs(np.abs(up_V[:, 0]) ** 2 / p - np.exp(-gamma * times)))
assert max(err_V, err_V_all, err_pop) < tol
early = tau < -1.0
assert np.max(V_all[early]) < 1e-3 * np.max(V_all)    # nothing before light

# Unequal populations and a relative phase.
pa, pb, phase = 0.5, 0.2, 0.7
_, F_u = propagate(pair, [0.0], D_V,
                   [np.sqrt(pa), np.sqrt(pb) * np.exp(1j * phase)])
formula_u = gamma / 2 * decay * (
    pa + pb + 2 * np.sqrt(pa * pb) * np.cos(split * tau + phase))
err_u = worst(np.abs(F_u[:, 0, 0]) ** 2, formula_u)
assert err_u < tol
vis_u = 2 * np.sqrt(pa * pb) / (pa + pb)
assert abs(visibility(np.abs(F_u[:, 0, 0]) ** 2) - vis_u) < 0.02

# Beat period from successive minima of the simulated flux.
y = np.where(window, V_x / decay, np.inf)
minima = [tau[i] for i in range(1, len(y) - 1)
          if window[i - 1] and window[i + 1]
          and y[i] < y[i - 1] and y[i] < y[i + 1]]
period = np.mean(np.diff(minima))
assert abs(period - 2 * np.pi / split) < 0.13         # half a time step

# ---- Lambda atom: one upper level, two lower levels ----
D_L = np.sqrt(gamma / 2) * np.array([[circ_plus], [circ_minus]])
up_L, F_L = propagate([0.0], pair, D_L, [amp])
L_x = np.sum(np.abs(F_L[:, :, 0]) ** 2, axis=1)
err_L = worst(L_x, gamma / 2 * p * decay)
assert err_L < tol and visibility(L_x) < 0.02

# Mean field: overlap of one-photon part with the initial lower-level part.
lower_amp = amp * np.exp(-1j * np.outer(times, pair))
mean_field = np.sum(np.conj(lower_amp) * F_L[:, :, 0], axis=1)
L_mean = np.abs(mean_field) ** 2
err_mean = worst(L_mean, gamma / 18 * decay * (1 + np.cos(split * tau)))
assert err_mean < tol and visibility(L_mean) > 0.97
L_fluct = L_x - L_mean
assert np.min(L_fluct[window]) > 0

# Erasure: atom read at a fixed later time in the basis (b +/- c)/sqrt(2).
read_time = 30.0
later = F_L[:, :, 0] * np.exp(-1j * np.outer(read_time - times, pair))
plus = np.abs(later[:, 0] + later[:, 1]) ** 2 / 2
minus = np.abs(later[:, 0] - later[:, 1]) ** 2 / 2
swing = np.cos(split * (read_time - tau))
err_erase = max(worst(plus, gamma / 4 * p * decay * (1 + swing)),
                worst(minus, gamma / 4 * p * decay * (1 - swing)))
assert err_erase < tol

# ---- Free-space directions for the V atom, no polarizer ----
angle = np.linspace(0, 2 * np.pi, 401)                # splitting times time
u_plus, u_minus = np.append(circ_plus, 0), np.append(circ_minus, 0)
dipole = (np.outer(np.exp(-0.5j * angle), u_plus)
          + np.outer(np.exp(0.5j * angle), u_minus))


def direction_flux(theta, phi):
    e1 = np.array([np.cos(theta) * np.cos(phi),
                   np.cos(theta) * np.sin(phi), -np.sin(theta)])
    e2 = np.array([-np.sin(phi), np.cos(phi), 0.0])
    return np.abs(dipole @ e1) ** 2 + np.abs(dipole @ e2) ** 2


def contrast(f):
    return (f.max() - f.min()) / (f.max() + f.min())


direction_vis = {}
for deg in (0, 60, 90):
    th = np.radians(deg)
    direction_vis[deg] = contrast(direction_flux(th, 0.0))
    law = np.sin(th) ** 2 / (1 + np.cos(th) ** 2)
    assert abs(direction_vis[deg] - law) < 1e-10
nodes, weights = np.polynomial.legendre.leggauss(8)
sphere = sum(w * direction_flux(np.arccos(c), f) * 2 * np.pi / 12
             for c, w in zip(nodes, weights)
             for f in 2 * np.pi * np.arange(12) / 12)
sphere_vis = contrast(sphere)
assert sphere_vis < 1e-10

# ---- Output ----
energy_uev = const.h * beat_ghz * 1e9 / const.e * 1e6
print(f"upper-level lifetime: {lifetime:.1f} ns")
print(f"decay rate gamma: {gamma:.3f} 1/ns")
print(f"splitting frequency: {beat_ghz * 1e3:.0f} MHz")
print(f"angular splitting: {split:.4f} rad/ns")
print(f"splitting energy: {energy_uev:.3f} micro-eV")
print(f"population of each level at start: {p:.4f}")
print(f"field modes per polarization: {n_modes}")
print(f"beat period from simulated V minima: {period:.2f} ns")
print("Simulated flux in 1/ns at retarded time tau:")
print("tau/ns  V,x-pol  V,no pol  Lam,x-pol  Lam,mean  Lam,fluct")
for t in (2.5, 5.0, 7.5, 10.0):
    i = int(np.argmin(np.abs(tau - t)))
    print(f"{tau[i]:5.1f}  {V_x[i]:.5f}  {V_all[i]:.5f}   {L_x[i]:.5f}"
          f"    {L_mean[i]:.5f}   {L_fluct[i]:.5f}")
print("Lambda, x-pol, sorted by atomic readout, flux in 1/ns:")
print(f"readout time after start: {read_time:.1f} ns")
print(f"light travel time to detector: {delay:.1f} ns")
print("tau/ns  plus     minus    sum")
for t in (2.5, 5.0, 7.5, 10.0):
    i = int(np.argmin(np.abs(tau - t)))
    print(f"{tau[i]:5.1f}  {plus[i]:.5f}  {minus[i]:.5f}"
          f"  {plus[i] + minus[i]:.5f}")
print("Visibility from the simulation (dimensionless):")
print(f"V, x polarizer: {visibility(V_x):.3f}")
print(f"V, no polarizer, along z: {visibility(V_all):.3f}")
print(f"Lambda, x polarizer: {visibility(L_x):.3f}")
print(f"Lambda, mean field only: {visibility(L_mean):.3f}")
print(f"Lambda, sorted record plus: {visibility(plus):.3f}")
print(f"V, populations {pa}, {pb}, phase {phase} rad: "
      f"{visibility(np.abs(F_u[:, 0, 0]) ** 2):.3f}, formula {vis_u:.3f}")
print("V in free space, no polarizer, visibility by angle from z:")
for deg, v in direction_vis.items():
    print(f"{deg:3d} degrees: {v:.3f}")
print(f"all directions together: {sphere_vis:.3f}")
largest = max(err_V, err_V_all, err_u, err_L, err_mean, err_erase)
print(f"largest flux deviation, formula vs simulation: {100*largest:.2f} %")
print("verified")
```

It prints:

```
upper-level lifetime: 10.0 ns
decay rate gamma: 0.100 1/ns
splitting frequency: 200 MHz
angular splitting: 1.2566 rad/ns
splitting energy: 0.827 micro-eV
population of each level at start: 0.3333
field modes per polarization: 800
beat period from simulated V minima: 5.00 ns
Simulated flux in 1/ns at retarded time tau:
tau/ns  V,x-pol  V,no pol  Lam,x-pol  Lam,mean  Lam,fluct
  2.5  0.00000  0.05196   0.01299    0.00000   0.01299
  5.0  0.04046  0.04046   0.01011    0.00674   0.00337
  7.5  0.00000  0.03151   0.00788    0.00000   0.00788
 10.0  0.02453  0.02454   0.00613    0.00409   0.00204
Lambda, x-pol, sorted by atomic readout, flux in 1/ns:
readout time after start: 30.0 ns
light travel time to detector: 5.0 ns
tau/ns  plus     minus    sum
  2.5  0.00000  0.01299  0.01299
  5.0  0.01011  0.00000  0.01011
  7.5  0.00000  0.00788  0.00788
 10.0  0.00613  0.00000  0.00613
Visibility from the simulation (dimensionless):
V, x polarizer: 1.000
V, no polarizer, along z: 0.000
Lambda, x polarizer: 0.000
Lambda, mean field only: 1.000
Lambda, sorted record plus: 1.000
V, populations 0.5, 0.2, phase 0.7 rad: 0.901, formula 0.904
V in free space, no polarizer, visibility by angle from z:
  0 degrees: 0.000
 60 degrees: 0.600
 90 degrees: 1.000
all directions together: 0.000
largest flux deviation, formula vs simulation: 0.17 %
verified
```
